# Electron-only electrostatics of an undoped cylindrical gate-all-around wire, part 2

An undoped silicon wire of radius $R$ is wrapped in oxide of thickness $t$ and a metal gate. The problem is to find its potential and electron charge from the gate voltage. The model takes a long wire with classical, non-degenerate electrons as the only charge, and no charge in the oxide or at its interface.

Here $r$ is the distance from the axis, $q>0$ the elementary charge, $\phi_t=kT/q$ the thermal voltage, $n_i$ the intrinsic density, and $\varepsilon_s$ and $\varepsilon_{ox}$ the permittivities of silicon and oxide. The potential $\psi$ is measured from the value at which the intrinsic level coincides with the source Fermi level. The electron quasi-Fermi potential $V$ is uniform over a cross-section and zero at the source. The electron density is $n=n_i\,e^{(\psi-V)/\phi_t}$, and the solution is

$$\boxed{\psi(r)=V+\phi_t\ln\frac{8B}{\delta}-2\phi_t\ln(1-Br^2)} \tag{5}$$

with $\delta=qn_i/(\varepsilon_s\phi_t)$, $\beta=BR^2$ and $0<\beta<1$.

The electron charge per unit area of wire surface has magnitude $Q=Q_1X$, where $X=\beta/(1-\beta)$ and $Q_1=4\varepsilon_s\phi_t/R$. The densities are $n(0)=n_{\max}\beta$ on the axis and $n(R)=n_{\max}X(1+X)$ at the surface, with $n_{\max}=8\varepsilon_s\phi_t/(qR^2)$.

The voltage across the oxide is $Q/C_{ox}$, with $C_{ox}=\varepsilon_{ox}/[R\ln(1+t/R)]$. For gate voltage $V_G$ and work-function offset $\Delta$, the gate drive $U=V_G-\Delta-V$ fixes $\beta$:

$$\frac U{\phi_t}=\ln\frac{8\beta}{\delta R^2}-2\ln(1-\beta)+\eta\frac{\beta}{1-\beta},\qquad \eta=\frac{4\varepsilon_s}{RC_{ox}}. \tag{9}$$

At low drive the last two terms are approximately $(2+\eta)\beta$. When they are negligible, $\beta\approx\frac{\delta R^2}{8}e^{U/\phi_t}$, and a tenfold rise in charge takes a gate drive of $\phi_t\ln10$, the ideal swing. A finite-volume solution of Poisson's equation with the gate attached serves as a numerical check.

The regularity test in the computed results uses $u=(\psi-V)/\phi_t$ and $p=2+r\,du/dr$. Without a line charge on the axis, $r\,du/dr$ must vanish there.

### Limit of high gate drive

For large $Q$ the oxide voltage grows in proportion to $Q$, while the surface potential grows logarithmically. To follow the change, use $\psi(R)-V=\phi_t\ln[n(R)/n_i]$ and $n(R)=n_{\max}X(1+X)$. Differentiation gives

$$\frac{d\psi(R)}{dQ}=\frac{\phi_t}{Q_1}\left(\frac1X+\frac1{1+X}\right)=\frac{\phi_t}{Q_1}\,\frac{1+2X}{X(1+X)} .$$

Its inverse is the capacitance of the electron gas,

$$C_s=\frac{Q_1}{\phi_t}\,\frac{X(1+X)}{1+2X}.$$

Since $U=\psi(R)-V+Q/C_{ox}$, the total capacitance $C=dQ/dU$ obeys

$$\frac1C=\frac1{C_{ox}}+\frac1{C_s}. \tag{10}$$

For small $X$, $C_s\approx Q/\phi_t$. For large $X$, $C_s\approx Q/(2\phi_t)$. The factor of two appears because the electron layer becomes thinner as its charge grows. As $Q$ increases without limit in this model, $C$ approaches $C_{ox}$.

### A silicon wire at 300 K

Take $R=10$ nm, $t=2$ nm of SiO$_2$, relative permittivities 11.7 and 3.9, and $n_i=10^{10}$ cm$^{-3}$. These are rough values for a research nanowire transistor. Set $V=0$. The derived constants are $\phi_t=25.852$ mV, $\delta R^2=5.98\times10^{-8}$, $C_{ox}=1.894$ µF/cm$^2$, $Q_1=0.1071$ µC/cm$^2$ and $\eta=2.188$.

At $U=0.8$ V the root of (9) is $\beta=0.8071$, which gives $X=0.807145/0.192855=4.185$. The three terms of (9) are

$$18.50+3.29+9.16=30.95 .$$

Multiplication by 25.852 mV returns 0.800 V. In volts, the axis potential takes 0.478, the rise to the surface 0.085 and the oxide 0.237. The charge is $0.1071\times4.185=0.448$ µC/cm$^2$.

| $U$ (V) | $\beta$ | $n(0)$ (cm$^{-3}$) | $n(R)$ (cm$^{-3}$) | $Q$ (µC/cm$^2$) |
|---|---|---|---|---|
| 0.4 | 0.034 | $4.53\times10^{16}$ | $4.86\times10^{16}$ | 0.00376 |
| 0.6 | 0.595 | $7.95\times10^{17}$ | $4.84\times10^{18}$ | 0.157 |
| 0.8 | 0.807 | $1.08\times10^{18}$ | $2.90\times10^{19}$ | 0.448 |

At 0.4 V the wire is almost uniformly filled. The low-drive formula gives $\beta\approx0.039$, about 16 per cent above the root. The estimate $(2+\eta)\beta=4.19\times0.034=0.14$ accounts for most of this difference.

Between 0.6 and 0.8 V the axis potential rises by 8 mV and the surface potential by 46 mV. The oxide takes the remaining $200-46=154$ mV. The axis density grows by about a third, while the surface density grows sixfold.

The profile at 0.8 V shows where the rise occurs. Relative to the axis, the potential is 11.7 mV at 5 nm, 37.6 mV at 8 nm and 85.1 mV at the surface. The charge inside radius $r$ is proportional to $x/(1-x)$, with $x=\beta r^2/R^2$. At 8 nm, $x=0.517$ and this ratio is 1.07. Compared with 4.185 for the whole wire, 26 per cent of the electrons lie inside 8 nm and 74 per cent in the outer 2 nm. The outer ring has 36 per cent of the area.

Equation (10) gives $C_s=9.6$ µF/cm$^2$ at this drive, so $C=1.58$ µF/cm$^2$, or 84 per cent of $C_{ox}$.

The formula was compared with the finite-volume solution at 0.4, 0.6, 0.8 and 2.0 V, using the same electron statistics and oxide capacitance. The potentials agreed within 0.05 mV at all grid points, and the charges within 0.05 per cent. This tests the mathematics of the stated model. Whether that model describes a real wire is a separate question.

### Confinement: the largest correction to the charge

Equation (5) treats electrons as classical particles whose density is greatest at the oxide. A wavefunction that cannot enter the oxide vanishes there. To size the difference, the Schrödinger and Poisson equations were solved together, with Fermi-Dirac occupation, hard walls and the six conduction valleys of a wire along [001]. For four valleys the two unequal transverse masses were replaced by their geometric mean, which keeps the density of states in the limit of a wide wire.

The charges at 0.4, 0.6 and 0.8 V were 0.00248, 0.118 and 0.345 µC/cm$^2$. They are 34, 25 and 23 per cent below the classical values at the same gate drive. To express this as a voltage, find the gate drive at which (9) gives the quantum charge and subtract it from the actual drive. The extra drives are about 12, 32 and 67 mV.

The relative charge loss falls while the voltage shift grows. This is possible because a given voltage changes the charge by a smaller fraction at high drive. From (10), $C/Q$ is about 35 per volt at 0.4 V and 3.5 per volt at 0.8 V. Multiplication by the respective shifts gives logarithmic charge changes of about 0.41 and 0.23, close to the computed 0.42 and 0.26.

These shifts are estimates. They leave out penetration into the oxide, strain, exchange and correlation, the image energy at the oxide and gate, the non-parabolicity of the band, and the anisotropic motion in four of the valleys. Some of these can be sized one at a time. The true anisotropic masses, in an angle-averaged potential, raise the shifts by 1 to 2 mV. Penetration into a 3.1 eV barrier with an oxide mass of 0.4 electron masses lowers them to about 10, 28 and 59 mV. A rough zero-temperature local exchange-correlation potential lowers them to about 6, 17 and 45 mV; that form is built for a degenerate gas and is least reliable at 0.4 V. The last two together give about 13 mV at 0.6 V and 37 mV at 0.8 V. The unscreened image energy changes the shifts by about 2 mV or less. A non-parabolicity of 0.5 eV$^{-1}$, at fixed $n_i$, lowers them by about 1 mV or less. The calculation does show that the classical surface density in the table should not be used as a local density in the real wire. The same holds for the classical profile and capacitance. At 0.8 V the hard-wall density peaks about 2 nm below the oxide, the mean depth of the electrons is 3.0 nm instead of 1.5 nm, and 33 per cent of them lie in the outer 2 nm instead of 74. The capacitance is about 1.25 µF/cm$^2$, or 66 per cent of $C_{ox}$ instead of 84.

### Degeneracy, holes and unwanted charge

Replacing Boltzmann by Fermi-Dirac statistics, while keeping the electrons classical in space, lowers the charge at 0.8 V by 1.7 per cent. This corresponds to 4.7 mV of extra gate drive. The figure depends on the density of states used: it is 4.5 mV for $2.86\times10^{19}$ cm$^{-3}$ and 4.1 mV for $3.2\times10^{19}$ cm$^{-3}$. At 0.6 V the shift is about 1 mV. The correction appears as the surface density nears the effective density of states, $2.7\times10^{19}$ cm$^{-3}$. At 0.8 V the Boltzmann value in the table already exceeds it, so the surface is no longer non-degenerate. The Fermi-Dirac surface density there is about $2.5\times10^{19}$ cm$^{-3}$, 15 per cent lower. The quantum results already include Fermi-Dirac occupation, so the two shifts must not be added.

Holes are negligible in the example: at 0.4 V their ratio to electrons on the axis is $5\times10^{-14}$.

A residual acceptor density $N_A$ adds a charge per surface area $qN_AR/2$. At fixed electron charge its contribution to the oxide voltage is $qN_AR/(2C_{ox})$. For $10^{15}$ cm$^{-3}$ this is 0.04 mV. The average hides the discreteness of dopants, however. A wire 100 nm long has a volume of $3.1\times10^{-17}$ cm$^3$ and would contain 0.03 acceptors on average. Most such wires have none, and the smooth average does not describe one that has an acceptor. The electrons are discrete as well: at 0.4 V the same wire holds about 1.5 of them, so the smooth density is then only an average.

Interface charge matters more at the densities chosen here, because there is more of it. If $N_t$ trapped electrons per area sit at the silicon surface, the oxide carries the flux of both charges:

$$U=\psi(R)-V+\frac{Q+qN_t}{C_{ox}} .$$

A fixed $N_t=10^{11}$ cm$^{-2}$ shifts the curve by 8.5 mV. In the 100 nm wire this is about six charges, 1.35 mV each, so the shift varies by some millivolts from wire to wire. One acceptor in the same wire would shift the low-drive curve by roughly 2 to 3 mV. Charge trapped during operation therefore appears as a drift of the threshold. If the occupation changes with surface potential, it also spoils the ideal swing. At low drive, where $Q$ is negligible in the oxide voltage, differentiation gives

$$\frac{dU}{d\psi(R)}=1+\frac q{C_{ox}}\frac{dN_t}{d\psi(R)},$$

so the swing is multiplied by this factor.

### Oxide field and leakage

At 0.8 V the oxide field at the silicon surface is $Q/\varepsilon_{ox}=1.3$ MV/cm with the classical charge and 1.0 MV/cm with the hard-wall quantum charge. Breakdown of good SiO$_2$ occurs at roughly 10 MV/cm, so immediate breakdown is not the limitation here. Slow degradation is outside this calculation.

A semiclassical estimate with a 3.1 eV barrier that slopes down towards the gate, and an oxide mass of 0.4 electron masses, gives a tunnelling probability of about $2\times10^{-10}$ per encounter with the barrier. The figure is sensitive to the oxide mass: it is $4\times10^{-9}$ for 0.3 and $1\times10^{-11}$ for 0.5 electron masses. Such rare escape supports the assumption of uniform $V$ across the section as far as gate leakage is concerned. It does not by itself settle whether the leakage current is acceptable in a circuit.

### Short wires

Near source and drain the potential depends on the axial coordinate $z$. At low drive the electron charge can be neglected, and a disturbance obeys Laplace's equation. A solution regular on the axis is $J_0(\kappa r)e^{-\kappa z}$, where $J_0$ is a Bessel function and $\kappa$ an inverse decay length. With the gate voltage fixed, the disturbance at the surface satisfies $\varepsilon_s\,\partial\psi/\partial r=-C_{ox}\psi$. Because $J_0'=-J_1$,

$$\varepsilon_s\kappa J_1(\kappa R)=C_{ox}J_0(\kappa R).$$

The smallest positive root gives the slowest decay, $1/\kappa=6.4$ nm for this wire. The boundary condition neglects axial fields in the oxide; including them gives 6.5 nm. Screening by the electrons shortens the decay length of a small disturbance to 6.1 nm at 0.4 V, 4.2 nm at 0.5 V and 2.5 nm at 0.8 V, so the charge-free value holds below about 0.4 V. In the middle of a 100 nm gate, this mode has fallen to $e^{-50/6.4}\approx4\times10^{-4}$ of its value at the end of the gate. In the middle of a 20 nm gate the factor is $e^{-10/6.4}\approx0.21$. These factors count one end only. With equal disturbances at source and drain the mode falls to $1/\cosh(\kappa L/2)$ for gate length $L$, which is $8\times10^{-4}$ and 0.40. If the disturbance is uniform over both end sections, the value on the axis at mid-gate is about $1\times10^{-3}$ and 0.5 of it. For the 20 nm gate the long-wire solution is therefore unreliable at low drive.

### Temperature of use

Keep $U=0.4$ V and raise the temperature to 360 K. With a fixed gap of 1.12 eV and a fixed offset $\Delta$, $n_i$ grows by a factor 48.6. The factor $e^{U/\phi_t}$ falls by a factor 13.2 because $\phi_t$ is larger. Their ratio predicts 3.7 times more charge in the low-drive limit. The full equation (9) gives 3.1 times more, since the higher charge takes up part of the gate drive in the silicon and oxide. This is a larger change than any of the charge corrections computed above at 0.4 V. In real silicon the gap shrinks on heating and $n_i$ grows by a factor of about 65 over this range. With $\Delta$ still fixed, the charge then grows by about 3.9. A fixed $\Delta$ shares the shrinkage equally between the two band edges. The factor is about 3.1 if the conduction edge stays fixed relative to the gate and about 4.6 if it takes the whole shrinkage.

### Beside a real device

The 10 nm radius and 2 nm SiO$_2$ layer suit a research wire. Gate-all-around transistors can also be made from flat sheets about 5 nm thick, with high-permittivity gate insulators and gates of roughly 10 to 20 nm. For them the circular formula is not a direct description. Their short gates strain the long-channel assumption, although their decay length is shorter. For a 5 nm sheet with 0.6 nm of SiO$_2$ and 1.5 nm of HfO$_2$ it is about 3 nm, so the mid-gate factor from one end is about 0.19 for a 10 nm gate and 0.04 for a 20 nm gate, and about 0.36 and 0.07 with both ends acting. Their thinner bodies also make confinement stronger: for hard walls and a flat potential, the confinement energy varies as the inverse square of the body size.

For the 10 nm wire itself, with a long gate and little interface charge, (5) and (9) give the passage from volume filling to a surface layer in closed form for classical electrons; with confinement the layer is thicker and lies deeper. The hard-wall confinement shift, 12 to 67 mV over the range studied, is the largest single correction computed here at 300 K; heating to 360 K is worth about 35 mV at 0.4 V. Oxide penetration and exchange-correlation act against it and in the rough estimates above remove about 45 per cent of it at 0.8 V and 60 per cent at 0.6 V, so a gate voltage read from these formulas is uncertain by some tens of millivolts at high drive. The numerical output below gives the remaining digits.

## Computed results

```
radius 10.0 nm, oxide 2.0 nm, T 300 K
relative permittivity: Si 11.7, SiO2 3.9
intrinsic density 1.00e+10 cm^-3, thermal voltage 25.852 mV
delta*R^2 = 5.9825e-08 (no unit)
oxide capacitance 1.8940 uF/cm2
charge unit 4*eps_s*phi/R = 0.10712 uC/cm2
gate coefficient 4*eps_s/(R*C_ox) = 2.1879 (no unit)
axis density ceiling 1.3372e+18 cm^-3
dilute charge swing 59.53 mV/decade
regularity test, r*u' near axis: regular 4.9e-08, surface slope p raised 1%: 1.242 (no unit)
conduction-band density of states 2.738e+19 cm^-3
U 0.4 V: beta 0.033900, psi axis 0.39623 V, surface 0.39802 V
  density axis 4.5332e+16, surface 4.8569e+16 cm^-3
  charge 0.0037589 uC/cm2, electrons per length 0.01474 nm^-1
  surface field Si 0.003629, oxide 0.01089 MV/cm
  Fermi-Dirac charge 0.003757 uC/cm2, extra gate drive 0.02 mV
  quantum charge 0.002481 uC/cm2, extra gate drive 11.7 mV
U 0.6 V: beta 0.594747, psi axis 0.47029 V, surface 0.51699 V
  density axis 7.9532e+17, surface 4.8427e+18 cm^-3
  charge 0.15722 uC/cm2, electrons per length 0.6165 nm^-1
  surface field Si 0.1518, oxide 0.4553 MV/cm
  Fermi-Dirac charge 0.156 uC/cm2, extra gate drive 0.96 mV
  quantum charge 0.1184 uC/cm2, extra gate drive 31.9 mV
U 0.8 V: beta 0.807145, psi axis 0.47819 V, surface 0.56328 V
  density axis 1.0793e+18, surface 2.9020e+19 cm^-3
  charge 0.44834 uC/cm2, electrons per length 1.758 nm^-1
  surface field Si 0.4328, oxide 1.298 MV/cm
  Fermi-Dirac charge 0.4409 uC/cm2, extra gate drive 4.70 mV
  quantum charge 0.3451 uC/cm2, extra gate drive 66.6 mV
profile at U 0.8 V:
  r 5.0 nm: psi-psi(0) 11.65 mV, n 1.694e+18 cm^-3
  r 8.0 nm: psi-psi(0) 37.58 mV, n 4.618e+18 cm^-3
  r 9.0 nm: psi-psi(0) 54.84 mV, n 9.005e+18 cm^-3
  r 10.0 nm: psi-psi(0) 85.10 mV, n 2.902e+19 cm^-3
hole/electron ratio on axis at U 0.4 V: 4.9e-14
acceptors 1e+15 cm^-3: gate shift 0.0423 mV, bow 0.0387 mV
interface charge 1e+11 q/cm2: gate shift 8.46 mV
tunnel barrier 3.1 eV, oxide mass 0.4 m_e
tunnelling probability at U 0.8 V: 1.9e-10
axial decay length 6.43 nm
at 360 K, fixed gap 1.12 eV: n_i 4.86e+11 cm^-3
  charge at U 0.4 V 0.01165 uC/cm2, ratio to 300 K 3.10
```
